# Step decay under a pad with exponentially distributed asperity heights

A rough pad touches both the raised and the recessed parts of a patterned film. The raised parts carry the higher pressure and recede faster, so the step between them shrinks. The derivation has four stages: asperity statistics give pressure against separation; load balance gives the pressures on the two levels; the removal law gives a rate equation; one integration gives the step against time.

## 1. Notation and premises

The film has two flat levels. The **up areas** cover a fraction $\rho$ of the surface, the pattern density, with $0<\rho<1$. The **down areas** cover the fraction $1-\rho$ and lie lower by the step height $h$. At time $t=0$ the step is $h_0>0$.

Let $u(t)$ and $w(t)$ be the thicknesses removed from the up and the down areas, both counted positive and both zero at $t=0$. Then

$$h=h_0-u+w. \tag{1}$$

**P1. Pattern.** Both levels consist of the same material. The walls between them are vertical and are not attacked, so $\rho$ is constant.

**P2. Pad backing.** The asperities stand on a reference plane parallel to the wafer. The plane stays flat over a region containing many pattern periods and moves as a whole until it carries the constant nominal pressure $p$. The lateral size of this region is the planarisation length of the model, and $\rho$ is the up fraction within it. The plane is at distance $d$ from the up areas and $d+h$ from the down areas.

**P3. Asperity heights.** There are $\eta$ asperities per unit area. Their undeformed heights $\zeta$, measured from the reference plane towards the wafer, have the time-independent probability density

$$\phi(\zeta)=\frac1s\,e^{-\zeta/s},\qquad \zeta\ge0. \tag{2}$$

The length $s$ is the mean asperity height. The load is light enough that $d\ge0$.

**P4. Contacts.** Asperities deform independently. One that is compressed by $\delta>0$ exerts a normal force $f(\delta)>0$; one that does not reach the film exerts none. The function $f$ is the same on both levels: each contact is treated as a contact with a flat surface, and step edges play no part. The slurry carries no load. Pressures are averages over the asperities sliding past and follow the current $h$ without delay.

**P5. Removal.** Preston's law holds on each level: the level recedes at the speed $kV$ times its own average pressure. The Preston coefficient $k$ and the sliding speed $V$ are constant and equal on both levels. There is no removal at zero pressure.

An unpatterned film carries $p$ everywhere. By P5 it recedes at the **blanket rate**

$$K=kVp. \tag{3}$$

## 2. Pressure against separation

Take a flat surface at distance $d\ge0$ from the reference plane. An asperity touches it if $\zeta>d$ and is then compressed by $\delta=\zeta-d$. By P4 the forces add, so the average pressure is

$$P(d)=\eta\int_d^\infty f(\zeta-d)\,\phi(\zeta)\,d\zeta .$$

Since $d\ge0$, the form (2) holds over the whole range of integration. Substitute $\zeta=d+\delta$. The exponential factorises, $e^{-\zeta/s}=e^{-d/s}e^{-\delta/s}$, and the factor containing $d$ leaves the integral:

$$P(d)=p_*\,e^{-d/s},\qquad p_*=\frac{\eta}{s}\int_0^\infty f(\delta)\,e^{-\delta/s}\,d\delta . \tag{4}$$

This holds for any force law for which the integral converges. The force law sets the prefactor $p_*$; the height distribution sets the decay length.

The same factorisation gives the meaning of (4). The number of contacts per unit area is $\eta\int_d^\infty\phi\,d\zeta=\eta e^{-d/s}$. Among these contacts the compression has the probability density $\phi(d+\delta)/e^{-d/s}=e^{-\delta/s}/s$, which does not contain $d$. Bringing the surface closer raises the number of contacts and leaves the mean force per contact unchanged.

**Prefactor for Hertz contacts.** Let the tips be spheres of radius $R$. Let pad and film be isotropic and linearly elastic, let the contact radius be small compared with $R$, and let friction leave the normal force unaffected. Hertz's law then gives

$$f(\delta)=\tfrac43E^*R^{1/2}\delta^{3/2},\qquad \frac1{E^*}=\frac1{M_{\rm pad}}+\frac1{M_{\rm film}} .$$

Here $M=E/(1-\nu^2)$ is the plane-strain modulus of a body with Young's modulus $E$ and Poisson ratio $\nu$. With

$$\frac1s\int_0^\infty\delta^{3/2}e^{-\delta/s}\,d\delta=\Gamma\!\left(\tfrac52\right)s^{3/2}=\tfrac34\sqrt\pi\,s^{3/2},$$

the prefactor becomes

$$p_*=\eta E^*\sqrt{\pi Rs^3}. \tag{5}$$

## 3. Sharing of the load

By P2 the pressures on the two levels are $p_u=P(d)$ and $p_d=P(d+h)$. Their ratio follows from (4), and their area-weighted mean must equal the applied pressure:

$$p_d=p_u\,e^{-h/s},\qquad \rho\,p_u+(1-\rho)\,p_d=p. \tag{6}$$

Insert the first relation into the second and solve:

$$p_u=\frac{p}{\rho+(1-\rho)e^{-h/s}},\qquad p_d=\frac{p\,e^{-h/s}}{\rho+(1-\rho)e^{-h/s}}. \tag{7}$$

Both $d$ and $p_*$ have dropped out. The pad enters the load sharing through the single length $s$. For $h>0$ the denominator lies between $e^{-h/s}$ and $1$, and exceeds $\rho$. Hence $p_d<p<p_u<p/\rho$.

The separation follows from $p_u=p_*e^{-d/s}$:

$$d=s\ln\frac{p_*}{p_u}.$$

The premise $d\ge0$ is therefore the condition $p_u\le p_*$. By (7), $p_u$ falls as $h$ falls, and Section 4 shows that $h$ falls with time. It suffices to impose the condition at the start:

$$p\le p_*\left[\rho+(1-\rho)e^{-h_0/s}\right]. \tag{8}$$

## 4. Rate equation for the step

Apply P5 to each level and use (3) to eliminate $kV$:

$$\frac{du}{dt}=K\,\frac{p_u}{p},\qquad \frac{dw}{dt}=K\,\frac{p_d}{p}. \tag{9}$$

Differentiate (1) and insert (7):

$$\frac{dh}{dt}=-K\,\frac{p_u-p_d}{p}=-K\,\frac{1-e^{-h/s}}{\rho+(1-\rho)e^{-h/s}}. \tag{10}$$

The right side is negative for $h>0$, so the step shrinks. It is also a smooth function of $h$ that vanishes at $h=0$. Thus $h\equiv0$ is a solution, and by the uniqueness theorem for ordinary differential equations a solution starting from $h_0>0$ cannot meet it. The step stays positive, and division by $1-e^{-h/s}$ is allowed.

## 5. Integration

Rewrite the denominator of (10):

$$\rho+(1-\rho)e^{-h/s}=\rho\left(1-e^{-h/s}\right)+e^{-h/s}.$$

Invert (10) and divide term by term:

$$-K\,\frac{dt}{dh}=\rho+\frac{e^{-h/s}}{1-e^{-h/s}}=\rho+\frac1{e^{h/s}-1}. \tag{11}$$

The second term is a logarithmic derivative:

$$\frac{d}{dh}\left[s\ln\left(1-e^{-h/s}\right)\right]=\frac{e^{-h/s}}{1-e^{-h/s}} .$$

Integrate (11) from the current step $h$, reached at time $t$, up to $h_0$, where $t=0$. The left side gives $Kt$, and the result is the **step-decay law**

$$\boxed{\,Kt=\rho\,(h_0-h)+s\ln\frac{1-e^{-h_0/s}}{1-e^{-h/s}}\,} \tag{12}$$

It holds under P1–P5, with the load restricted by (8), for as long as the film covers both levels.

Consequences:

- The right side is zero at $h=h_0$, rises strictly as $h$ falls, and diverges as $h\to0$. Each $t\ge0$ therefore corresponds to one step height in $0<h\le h_0$. The step tends to zero and does not reach it in finite time.
- The right side of (11) grows as $h$ falls. The decay slows down throughout, so $h(t)$ is convex.
- Pressure, speed and Preston coefficient enter through the product $Kt$. Changing them within (8) rescales the time axis and leaves the shape of the curve unchanged.
- The time to reach a chosen step is linear in $\rho$, with slope $(h_0-h)/K$.

## 6. Material removed on each level

Weight the two rates (9) by their area fractions and use the load balance (6). This gives $\rho\,du/dt+(1-\rho)\,dw/dt=K$, and after integration

$$\rho\,u+(1-\rho)\,w=Kt. \tag{13}$$

The mean level of the patterned film recedes at the blanket rate. Solve (13) together with $u-w=h_0-h$ from (1):

$$w=Kt-\rho\,(h_0-h),\qquad u=Kt+(1-\rho)(h_0-h). \tag{14}$$

Comparison with (12) identifies the logarithm there as the thickness lost from the down areas. For $u$, add $h_0-h=s\ln\left(e^{h_0/s}/e^{h/s}\right)$ to it and combine the logarithms:

$$w=s\ln\frac{1-e^{-h_0/s}}{1-e^{-h/s}},\qquad u=s\ln\frac{e^{h_0/s}-1}{e^{h/s}-1}. \tag{15}$$

Equation (12) is thus a volume balance per unit area. Its first term is the material taken from the up areas in lowering the step. Its second term is a layer of thickness $w$ taken from the whole surface.

**The thicknesses (15) do not depend on $\rho$.** The reason is visible in (6): the ratio of the two removal rates is $e^{-h/s}$ at every density. The density sets the time at which a given step is reached, while $h_0$ and $s$ set the thickness that must be removed to reach it.

Define the planarisation efficiency $\varepsilon$ as the step reduction per unit thickness removed from the up areas. From (9), (10) and (6),

$$\varepsilon=-\frac{dh}{du}=1-\frac{p_d}{p_u}=1-e^{-h/s}. \tag{16}$$

It falls towards zero with the step.

The dependence on the pad follows from the integral form of the loss,

$$w=\int_h^{h_0}\frac{dh'}{e^{h'/s}-1}.$$

The integrand increases with $s$. For given $h_0$ and $h$, a narrower height distribution therefore removes less material from both levels and, at equal $K$, takes less time.

## 7. The two limits

Write (11) as a rate:

$$-\frac{dh}{dt}=\frac{K/\rho}{1+q},\qquad q=\frac1{\rho\left(e^{h/s}-1\right)} .$$

The number $q$ is the ratio of the second term of (11) to the first. The two terms are equal at the **crossover step**

$$h_c=s\ln\left(1+\frac1\rho\right), \tag{17}$$

where the step falls at the rate $K/(2\rho)$.

### Large step: linear decay

For $h\ge h_c$ put $y=(h-h_c)/s\ge0$. Then

$$e^{h/s}-1=e^{y}e^{h_c/s}-1\ge e^{y}\left(e^{h_c/s}-1\right)=\frac{e^y}{\rho},$$

so $q\le e^{-y}$. When $h-h_c\gg s$, the ratio $q$ tends to zero and

$$\frac{dh}{dt}\simeq-\frac K\rho,\qquad h\simeq h_0-\frac{Kt}{\rho}. \tag{18}$$

In this limit the up areas carry the whole load, at the pressure $p/\rho$. At fixed $\rho$ the limit is $h\gg s$. For a sparse pattern it requires a larger step, because $h_c$ grows as $s\ln(1/\rho)$ when $\rho\to0$.

The departure from (18) follows from (14):

$$h-\left(h_0-\frac{Kt}\rho\right)=\frac w\rho .$$

The true step lies above the straight line at every $t>0$. To bound the gap, drop the negative term $s\ln(1-e^{-h_0/s})$ from $w$ and use $-\ln(1-a)<a/(1-a)$, valid for $0<a<1$, with $a=e^{-h/s}$. This gives $w<s/(e^{h/s}-1)$, so the gap is less than $qs$.

### Small step: exponential decay

For $h\ll s$ the second term of (11) tends to $s/h$ and outgrows the first, since $\rho<1$. Hence

$$\frac{dh}{dt}\simeq-\frac h\tau,\qquad \tau=\frac sK. \tag{19}$$

The time constant does not depend on the pattern density: by (7) both levels now carry nearly the pressure $p$, and their pressure difference tends to $ph/s$ at every $\rho$.

The amplitude of the tail depends on the earlier decay and must be taken from (12). Divide (12) by $s$, exponentiate, and collect the terms in $h$ on the left:

$$s\left(1-e^{-h/s}\right)e^{\rho h/s}=A\,e^{-t/\tau},\qquad A=s\left(1-e^{-h_0/s}\right)e^{\rho h_0/s}. \tag{20}$$

The ratio of the left side to $h$ tends to $1$ as $h/s\to0$. The tail is therefore

$$h\simeq A\,e^{-t/\tau}. \tag{21}$$

If $h_0\ll s$, then $A\simeq h_0$ and the whole decay is exponential.

For the error of (21), put $x=h/s$ and use $1-e^{-x}=2e^{-x/2}\sinh(x/2)$ in (20):

$$\ln\frac{h}{Ae^{-t/\tau}}=\left(\tfrac12-\rho\right)x-\ln\frac{\sinh(x/2)}{x/2}. \tag{22}$$

The last logarithm lies between $0$ and $x^2/24$. This follows from $1\le(\sinh b)/b\le e^{b^2/6}$ with $b=x/2$; the upper bound holds term by term in the power series, because $(2n+1)!\ge6^n\,n!$. The relative error of the tail is thus of first order in $h/s$, except at $\rho=\tfrac12$, where it is of second order.

## 8. Explicit forms

Equation (12) gives $t$ as a function of $h$. In three cases (13) and (15) invert it directly.

For $\rho\to1$, $Kt=u$, so

$$h=s\ln\left[1+\left(e^{h_0/s}-1\right)e^{-t/\tau}\right].$$

For $\rho\to0$, $Kt=w$, so

$$h=-s\ln\left[1-\left(1-e^{-h_0/s}\right)e^{-t/\tau}\right].$$

For $\rho=\tfrac12$, $Kt=(u+w)/2$. Add the two logarithms in (15) and use $(e^x-1)(1-e^{-x})=4\sinh^2(x/2)$. This gives $Kt=s\ln\left[\sinh(h_0/2s)/\sinh(h/2s)\right]$, so

$$h=2s\,\operatorname{arsinh}\left[\sinh\left(\frac{h_0}{2s}\right)e^{-t/\tau}\right]. \tag{23}$$

The time to reach a given step increases with $\rho$, and $h$ decreases with time. At a given time the step therefore increases with $\rho$. The first two forms bound it from above and from below for every density.

## 9. Film of finite thickness

Let the film be a conformal overburden, with initial thickness $T$ on both levels. Since $u>w$ for $t>0$, the up areas clear first. This happens at $u=T$, and there P1 ceases to hold. Solve the second relation of (15) for the step left at that moment:

$$h_T=s\ln\left[1+\left(e^{h_0/s}-1\right)e^{-T/s}\right]. \tag{24}$$

It is the same for all densities. Conversely, a target step $h_f$ is reached before clearing if $T$ exceeds $u(h_f)$.

The clearing time follows from (14) with $u=T$:

$$Kt_T=T-(1-\rho)(h_0-h_T). \tag{25}$$

Now take two regions of densities $\rho_a<\rho_b$, separated by more than the planarisation length, and let each obey P2 separately at the same nominal pressure. The sparser region clears first, and by (25) it leads by

$$\Delta t_T=\frac{(\rho_b-\rho_a)(h_0-h_T)}{K}. \tag{26}$$

## 10. Numerical illustration: copper overburden

A copper overburden has a step $h_0$ = 300 nm and is polished with a pad of $s$ = 300 nm. The target step is $h_f$ = 30 nm. Three separate regions have the densities 0.2, 0.5 and 0.8.

The following are assumed parameters of the model. Results that rest on them are the model's and are not properties of copper.

| Assumed parameter | Value |
|---|---|
| Overburden thickness $T$ | 1000 nm |
| Nominal pressure $p$ | 20 kPa |
| Sliding speed $V$ | 1 m/s |
| Preston coefficient $k$ | 5 × 10⁻¹³ Pa$^{-1}$ |
| Pad modulus $M_{\rm pad}$ | 300 MPa |
| Tip radius $R$ | 30 µm |
| Asperity density $\eta$ | 500 mm$^{-2}$ |

**Scales.** Equations (3) and (19) give $K$ = 10 nm/s and $\tau$ = 30 s.

**Check of the load condition.** The compiled room-temperature elastic constants of copper (Blaschke) are $C_{11}$ = 168.3 GPa, $C_{12}$ = 121.2 GPa and $C_{44}$ = 75.7 GPa. Model the film as an isotropic half-space with the Voigt averages for its bulk and shear moduli:

$$B=\frac{C_{11}+2C_{12}}3,\qquad G=\frac{C_{11}-C_{12}+3C_{44}}5,\qquad M_{\rm film}=\frac{4G\,(3B+G)}{3B+4G}.$$

Then $M_{\rm film}$ = 162 GPa and $E^*$ = 299.4 MPa, and (5) gives $p_*$ = 239 kPa. The initial state of each region follows from (7), (10) and (17), and its tail amplitude from (20).

| Density $\rho$ | 0.2 | 0.5 | 0.8 |
|---|---|---|---|
| Initial $p_u$ (kPa) | 40.5 | 29.2 | 22.9 |
| Initial $p_d$ (kPa) | 14.9 | 10.8 | 8.42 |
| Initial $-dh/dt$ (nm/s) | 12.8 | 9.24 | 7.24 |
| Linear-limit rate $K/\rho$ (nm/s) | 50 | 20 | 12.5 |
| Crossover $h_c$ (nm) | 538 | 330 | 243 |
| Tail amplitude $A$ (nm) | 232 | 313 | 422 |

Every initial $p_u$ is below $p_*$, so (8) holds in all three regions.

**Regime.** In the two sparser regions the step starts below $h_c$. In the densest it starts above $h_c$ by less than $s$. None of the three meets the condition $h-h_c\gg s$ for linear decay. The efficiency (16) is 0.632 at the start and 0.0952 at the target.

**Decay.** The removed thicknesses come from (15) and the times from (12). The last row is the moment of clearing, from (24) and (25).

| $h$ (nm) | $w$ (nm) | $u$ (nm) | $t$ (s), $\rho$ = 0.2 | $t$ (s), $\rho$ = 0.5 | $t$ (s), $\rho$ = 0.8 |
|---|---|---|---|---|---|
| 200 | 78.5 | 179 | 9.85 | 12.9 | 15.9 |
| 100 | 241 | 441 | 28.1 | 34.1 | 40.1 |
| 30 | 568 | 838 | 62.2 | 70.3 | 78.4 |
| 17.8 | 718 | 1000 | 77.4 | 85.9 | 94.4 |

**Limits against the full law.** At $\rho$ = 0.5 the target is reached after 70.3 s. The linear law (18) would give 13.5 s, less than a quarter of this, because it omits the loss $w$. The tail (21) gives $t=\tau\ln(A/h_f)$, which is 61.3 s, 70.3 s and 79.3 s in order of increasing density. The largest relative deviation from the times given by (12) is 1.4 %.

**Copper budget.** Lowering the step from 300 nm to 30 nm removes 838 nm from the up areas and 568 nm from the down areas, at every density. The loss from the down areas is 2.10 times the step reduction. The assumed overburden of 1000 nm exceeds $u(h_f)$, so the target is met before clearing. Each region clears with a residual step of 17.8 nm, and by (26) the sparsest clears 16.9 s before the densest.